# Pseudocontact Shift from an Anisotropic Susceptibility by Rotational Averaging: a numerical check

```python
"""Pseudocontact shift of a nucleus near an anisotropic paramagnetic centre.

Result under test (SI, chi = susceptibility volume per molecule):
  shift = [ax*(3 cos^2 theta - 1) + 1.5*rh*sin^2 theta*cos(2 phi)]/(12 pi r^3)
  ax = chi_zz - (chi_xx + chi_yy)/2,  rh = chi_xx - chi_yy
r, theta, phi: nuclear position in the principal frame of chi.
The shift is the uniform rotational average of -sigma = D chi, where
D = (3 n n^T - 1)/(4 pi r^3) and n is the unit vector to the nucleus.
Example: Nd3+ ground multiplet in a chosen model ligand field.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

mu0, kB = const.mu_0, const.k
muB = const.physical_constants["Bohr magneton"][0]
gamma_p = const.physical_constants["proton gyromag. ratio"][0]
angstrom = const.angstrom
ppm = 1e-6
chi_unit = 1e-32


def dipole_tensor(pos):
    r = np.linalg.norm(pos)
    n = pos / r
    return (3 * np.outer(n, n) - np.eye(3)) / (4 * np.pi * r**3)


def shift_parts(pos, chi_principal):
    """Axial and rhombic contributions from the angular formula."""
    x, y, z = pos
    r = np.linalg.norm(pos)
    cos_theta = z / r
    phi = np.arctan2(y, x)
    cx, cy, cz = chi_principal
    ax, rh = cz - (cx + cy) / 2, cx - cy
    pref = 1 / (12 * np.pi * r**3)
    return (pref * ax * (3 * cos_theta**2 - 1),
            pref * 1.5 * rh * (1 - cos_theta**2) * np.cos(2 * phi))


def loop_tensor(pos, radius, npts=128):
    """Field/(mu0*moment) of current loops with normals x, y, z."""
    t = 2 * np.pi * np.arange(npts) / npts
    result = np.zeros((3, 3))
    for i in range(3):
        u, v = np.eye(3)[(i + 1) % 3], np.eye(3)[(i + 2) % 3]
        source = radius * (np.outer(np.cos(t), u) + np.outer(np.sin(t), v))
        dl = radius * (np.outer(-np.sin(t), u) + np.outer(np.cos(t), v))
        dl *= 2 * np.pi / npts
        sep = pos - source
        dist = np.linalg.norm(sep, axis=1)
        field = (np.cross(dl, sep) / dist[:, None]**3).sum(axis=0)
        result[:, i] = field / (4 * np.pi * np.pi * radius**2)
    return result


def sphere_grid(ncos=10, nphi=20):
    c, w = np.polynomial.legendre.leggauss(ncos)
    directions, weights = [], []
    for ci, wi in zip(c, w):
        for p in 2 * np.pi * np.arange(nphi) / nphi:
            s = np.sqrt(1 - ci**2)
            directions.append([s * np.cos(p), s * np.sin(p), ci])
            weights.append(wi / (2 * nphi))
    return np.array(directions), np.array(weights)


# Electronic model: angular momentum operators in units of hbar.
L, S, J = 6.0, 1.5, 4.5
g_J = 1 + (J*(J+1) + S*(S+1) - L*(L+1)) / (2*J*(J+1))
mj = np.arange(J, -J - 1, -1)
Jz = np.diag(mj).astype(complex)
Jp = np.diag(np.sqrt(J*(J+1) - mj[1:]*(mj[1:] + 1)), 1).astype(complex)
Jx, Jy = (Jp + Jp.conj().T) / 2, (Jp - Jp.conj().T) / 2j
Jops = np.array([Jx, Jy, Jz])
assert np.allclose(Jx @ Jy - Jy @ Jx, 1j * Jz)
T = 300.0
D_cm, E_cm = -4.0, -1.0
wavenumber = const.h * const.c * 100
H_cf = wavenumber * (D_cm * (Jz @ Jz - J*(J+1)/3 * np.eye(len(mj)))
                     + E_cm * (Jx @ Jx - Jy @ Jy))


def thermal_state(B):
    """Thermal magnetic moment and log of the partition function."""
    H = (H_cf + g_J * muB * np.einsum("i,iab->ab", B, Jops)) / (kB * T)
    energy, vec = np.linalg.eigh(H)
    boltz = np.exp(-energy)
    Z = boltz.sum()
    rho = (vec * (boltz / Z)) @ vec.conj().T
    moment = -g_J * muB * np.einsum("iab,ba->i", Jops, rho).real
    return moment, np.log(Z)


step = 0.1  # tesla, for the central field derivative
chi = np.zeros((3, 3))
for k in range(3):
    B = step * np.eye(3)[k]
    chi[:, k] = mu0 * (thermal_state(B)[0] - thermal_state(-B)[0]) / (2*step)
chi_p = np.diag(chi)
assert np.max(np.abs(chi - np.diag(chi_p))) < 1e-8 * chi_p.max()
ax, rh = chi_p[2] - (chi_p[0] + chi_p[1]) / 2, chi_p[0] - chi_p[1]

nuclei = [np.array([3., 2., 6.]) * angstrom,
          np.array([2., 6., 3.]) * angstrom]
dirs, wts = sphere_grid()

# Dipole tensor against Biot-Savart integration over finite loops.
for pos in nuclei:
    D = dipole_tensor(pos)
    errs = [np.linalg.norm(loop_tensor(pos, a * angstrom) - D)
            / np.linalg.norm(D) for a in (0.2, 0.1)]
    assert errs[1] < 1e-3
    assert abs(errs[0] / errs[1] - 4) < 0.05

# Average of a non-symmetric tensor over all rotations.
rng = np.random.default_rng(4)
tensor = rng.normal(size=(3, 3))
mean_tensor = np.zeros((3, 3))
cb, wb = np.polynomial.legendre.leggauss(4)
angles = 2 * np.pi * np.arange(6) / 6
for c, w in zip(cb, wb):
    for a, g in itertools.product(angles, angles):
        R = Rotation.from_euler("ZYZ", [a, np.arccos(c), g]).as_matrix()
        mean_tensor += w / 2 / 36 * R @ tensor @ R.T
assert np.allclose(mean_tensor, np.trace(tensor)/3*np.eye(3), atol=1e-12)

# General frame: directional average against the principal-frame formula.
A = rng.normal(size=(3, 3))
chi_general = A @ A.T
pos_general = np.array([0.7, -1.1, 1.6])
delta_general = dipole_tensor(pos_general) @ chi_general
average = wts @ np.einsum("ni,ij,nj->n", dirs, delta_general, dirs)
values, axes = np.linalg.eigh(chi_general)
for perm in itertools.permutations(range(3)):
    order = list(perm)
    coords = axes[:, order].T @ pos_general
    assert np.isclose(sum(shift_parts(coords, values[order])), average,
                      rtol=1e-10, atol=1e-13)

# An isotropic susceptibility has a tensor but no average shift.
chi_mean = chi_p.mean()
iso_tensor = dipole_tensor(nuclei[0]) * chi_mean
iso_dirs = np.einsum("ni,ij,nj->n", dirs, iso_tensor, dirs)
assert abs(wts @ iso_dirs) < 1e-12 * np.ptp(iso_dirs)
assert np.ptp(iso_dirs) > 1 * ppm

# Orientation free energy is quadratic in the field, with tensor chi.
b_test = np.array([1., 2., 2.]) / 3
B_test = 2.0
log_gain = thermal_state(B_test * b_test)[1] - thermal_state(np.zeros(3))[1]
quadratic = B_test**2 * (b_test @ chi @ b_test) / (2 * mu0 * kB * T)
assert np.isclose(log_gain, quadratic, rtol=1e-3)


def finite_field_average(pos, B0):
    """Uniform projected, uniform modulus, weighted modulus, and
    weighted projected fractional shifts from full diagonalization."""
    D = dipole_tensor(pos)
    proj, modulus, logs = [], [], []
    for b in dirs:
        moment, logZ = thermal_state(B0 * b)
        extra = mu0 * D @ moment / B0
        proj.append(b @ extra)
        modulus.append(np.linalg.norm(b + extra) - 1)
        logs.append(logZ)
    proj, modulus, logs = map(np.array, (proj, modulus, logs))
    boltz = wts * np.exp(logs - logs.max())
    boltz /= boltz.sum()
    return wts @ proj, wts @ modulus, boltz @ modulus, boltz @ proj


pos = nuclei[0]
delta = dipole_tensor(pos) @ chi
formula = sum(shift_parts(pos, chi_p))
results = {B0: finite_field_average(pos, B0) for B0 in (10.0, 20.0)}
saturation = {B0: res[0] - formula for B0, res in results.items()}
assert abs(saturation[20.0] / saturation[10.0] - 4) < 0.12
alignment = {}
for B0, res in results.items():
    a = B0**2 / (2 * mu0 * kB * T)
    alignment[B0] = 2*a/15 * (np.trace(delta @ chi)
                              - np.trace(delta) * np.trace(chi) / 3)
    # Higher powers of the field change this by less than one per cent.
    assert np.isclose(res[3] - res[0], alignment[B0], rtol=0.03, atol=0)
    assert np.isclose(res[2], formula, rtol=0.01, atol=0)

# Transverse field: second-order term from second and fourth moments.
square = np.trace(delta.T @ delta)
fourth = (np.trace(delta)**2 + square + np.trace(delta @ delta)) / 15
transverse = (square / 3 - fourth) / 2
assert np.isclose(results[10.0][1] - results[10.0][0], transverse,
                  rtol=0.01, atol=0)

# Second nucleus: independent finite-field average at a lower field.
low_field = finite_field_average(nuclei[1], 1.0)[2]
second = sum(shift_parts(nuclei[1], chi_p))
assert np.isclose(low_field, second, rtol=1e-3, atol=0)
assert formula > 0 > second

eig = np.linalg.eigvalsh((delta + delta.T) / 2)
span = eig[-1] - eig[0]
print(f"Nd3+ quantum numbers L, S, J: {L:.0f}, {S:.1f}, {J:.1f}")
print(f"Lande factor: {g_J:.6f}")
print(f"Temperature: {T:.0f} K")
print(f"Ligand-field D_cf, E_cf: {D_cm:.1f}, {E_cm:.1f} cm^-1")
for name, value in zip(("xx", "yy", "zz"), chi_p):
    print(f"chi_{name}: {value/chi_unit:.5f} x 10^-32 m^3")
print(f"Mean chi: {chi_mean/chi_unit:.5f} x 10^-32 m^3")
print(f"Delta chi_ax: {ax/chi_unit:.5f} x 10^-32 m^3")
print(f"Delta chi_rh: {rh/chi_unit:.5f} x 10^-32 m^3")
for label, position in enumerate(nuclei, 1):
    r = np.linalg.norm(position)
    n = position / r
    parts = shift_parts(position, chi_p)
    total = sum(parts)
    xyz = ", ".join(f"{q/angstrom:.0f}" for q in position)
    print(f"Proton {label} position: ({xyz}) A; r = {r/angstrom:.3f} A")
    print(f"  theta: {np.degrees(np.arccos(n[2])):.3f} degrees")
    print(f"  phi: {np.degrees(np.arctan2(n[1], n[0])):.3f} degrees")
    print(f"  3 cos^2(theta)-1: {3*n[2]**2-1:.6f}")
    print(f"  sin^2(theta) cos(2 phi): {n[0]**2-n[1]**2:.6f}")
    print(f"  axial part: {parts[0]/ppm:.5f} ppm")
    print(f"  rhombic part: {parts[1]/ppm:.5f} ppm")
    print(f"  pseudocontact shift: {total/ppm:.5f} ppm")
    print(f"  frequency shift at 10 T: {gamma_p*10*total/(2*np.pi):.2f} Hz")
print("Proton 1 shift tensor D chi (= -sigma), rows x, y, z:")
for row in delta / ppm:
    print("  " + "  ".join(f"{q:10.5f}" for q in row) + " ppm")
print(f"One third of its trace: {np.trace(delta)/3/ppm:.5f} ppm")
print(f"Lowest, highest fixed-orientation shift: "
      f"{eig[0]/ppm:.4f}, {eig[-1]/ppm:.4f} ppm")
print(f"Angular-frequency span at 10 T: {gamma_p*10*span:.4e} rad/s")
for B0, res in results.items():
    print(f"Proton 1 corrections at {B0:.0f} T:")
    print(f"  alignment, leading formula: {alignment[B0]/ppm:.6f} ppm")
    print(f"  alignment, diagonalization: {(res[3]-res[0])/ppm:.6f} ppm")
    print(f"  saturation: {saturation[B0]/ppm:.6f} ppm")
    print(f"  weighted shift, slow rotation: {res[2]/ppm:.6f} ppm")
print(f"Transverse second-order term, slow rotation: {transverse/ppm:.3e} ppm")
print("all tests passed")
```

Running it gives:

```
Nd3+ quantum numbers L, S, J: 6, 1.5, 4.5
Lande factor: 0.727273
Temperature: 300 K
Ligand-field D_cf, E_cf: -4.0, -1.0 cm^-1
chi_xx: 11.14037 x 10^-32 m^3
chi_yy: 10.18279 x 10^-32 m^3
chi_zz: 12.82016 x 10^-32 m^3
Mean chi: 11.38111 x 10^-32 m^3
Delta chi_ax: 2.15858 x 10^-32 m^3
Delta chi_rh: 0.95759 x 10^-32 m^3
Proton 1 position: (3, 2, 6) A; r = 7.000 A
  theta: 31.003 degrees
  phi: 33.690 degrees
  3 cos^2(theta)-1: 1.204082
  sin^2(theta) cos(2 phi): 0.102041
  axial part: 2.01002 ppm
  rhombic part: 0.11335 ppm
  pseudocontact shift: 2.12337 ppm
  frequency shift at 10 T: 904.08 Hz
Proton 2 position: (2, 6, 3) A; r = 7.000 A
  theta: 64.623 degrees
  phi: 71.565 degrees
  3 cos^2(theta)-1: -0.448980
  sin^2(theta) cos(2 phi): -0.653061
  axial part: -0.74950 ppm
  rhombic part: -0.72543 ppm
  pseudocontact shift: -1.47493 ppm
  frequency shift at 10 T: -627.99 Hz
Proton 1 shift tensor D chi (= -sigma), rows x, y, z:
   -11.60439     8.67839    32.77837 ppm
     9.49450   -17.83891    21.85224 ppm
    28.48351    17.35678    35.81340 ppm
One third of its trace: 2.12337 ppm
Lowest, highest fixed-orientation shift: -26.7095, 57.0692 ppm
Angular-frequency span at 10 T: 2.2413e+05 rad/s
Proton 1 corrections at 10 T:
  alignment, leading formula: 0.000970 ppm
  alignment, diagonalization: 0.000969 ppm
  saturation: -0.001944 ppm
  weighted shift, slow rotation: 2.122847 ppm
Proton 1 corrections at 20 T:
  alignment, leading formula: 0.003879 ppm
  alignment, diagonalization: 0.003861 ppm
  saturation: -0.007755 ppm
  weighted shift, slow rotation: 2.119927 ppm
Transverse second-order term, slow rotation: 4.565e-04 ppm
all tests passed
```
